# How uniform is a 5 µm electrode particle during one-hour charging?: verification in Python

```python
"""Near-uniformity of a spherical electrode particle at constant current.

Result under test: after a short transient the lithium fraction obeys
    x - mean(x) = P*(xi**2/2 - 3/10),   P = R**2/(3*D*T),
so surface minus centre = P/2 and surface minus mean = P/5.
R: radius, D: diffusivity, T: time in which the current supplies the whole
concentration swing, xi = r/R, x: fraction of the swing (0 start, 1 full).
The formulas are compared with a time-dependent finite-volume solution.
The elastic stress formulas are compared with an energy minimization.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Given data and rough round model parameters (SI)
R, D, T = 5e-6, 1e-14, 3600.0
swing = 25000.0            # mol/m3
omega = 3.5e-6             # partial molar volume, m3/mol
young, poisson = 100e9, 0.3
activation = 0.4           # eV
warm, cold = 298.0, 273.0  # K


class Particle:
    """Finite-volume sphere; relative_D(x) multiplies diffusivity."""

    def __init__(self, radius, diffusivity, time, relative_D=None, n=100):
        self.rate = diffusivity / radius**2
        self.time, self.n, self.h = time, n, 1.0 / n
        self.rel = relative_D or (lambda x: np.ones_like(x))
        self.face = np.linspace(0.0, 1.0, n + 1)
        self.mid = 0.5 * (self.face[1:] + self.face[:-1])
        self.vol = np.diff(self.face**3) / 3

    def rhs(self, t, x):
        inward = np.zeros(self.n + 1)
        d_face = self.rate * self.rel(0.5 * (x[1:] + x[:-1]))
        inward[1:-1] = self.face[1:-1]**2 * d_face * np.diff(x) / self.h
        inward[-1] = 1 / (3 * self.time)
        return np.diff(inward) / self.vol

    def surface(self, x):
        slope = 1 / (3 * self.time * self.rate * self.rel(x[-1]))
        return x[-1] + slope * self.h / 2

    def spread(self, x):
        centre = x[0] - (x[1] - x[0]) / 8
        return self.surface(x) - centre

    def mean(self, x):
        return 3 * np.sum(self.vol * x)

    def charge(self):
        """Charge from uniform x = 0 until the surface is full."""
        def full(t, x):
            return self.surface(x) - 1
        full.terminal = True
        sol = solve_ivp(self.rhs, (0, 1.1 * self.time), np.zeros(self.n),
                        method="LSODA", events=full, dense_output=True,
                        rtol=1e-8, atol=1e-10, lband=1, uband=1)
        assert sol.success and len(sol.t_events[0]) == 1
        self.sol, self.stop = sol, sol.t_events[0][0]
        self.x = sol.y_events[0][0]
        # Lithium supplied must equal lithium stored
        assert abs(self.mean(self.x) - self.stop / self.time) < 1e-5
        return self


# Constant diffusivity: formulas against the time-dependent solution
P = R**2 / (3 * D * T)
spread, lead, rms = P / 2, P / 5, P * np.sqrt(3 / 175)
base = Particle(R, D, T).charge()
deviation = base.x - base.mean(base.x)
rms_num = np.sqrt(3 * np.sum(base.vol * deviation**2))
# Tolerances allow for the second-order grid error
assert np.max(abs(deviation - P * (base.mid**2 / 2 - 0.3))) < 1e-4
assert abs(base.spread(base.x) - spread) < 1e-4
assert abs(base.mean(base.x) - (1 - lead)) < 1e-4
assert abs(rms_num - rms) < 1e-4

# The spread rises towards its limit and does not overshoot
times = np.linspace(0, base.stop, 2001)
history = np.array([base.spread(base.sol.sol(t)) for t in times])
assert np.all(np.diff(history) > -1e-6) and history.max() < spread + 1e-4
time95 = times[np.argmax(history >= 0.95 * spread)]

# Slowest decay: transcendental root against discrete operator
root = brentq(lambda z: np.sin(z) - z * np.cos(z), 4.0, 4.7)
relax = R**2 / (root**2 * D)
zero = base.rhs(0, np.zeros(base.n))
operator = np.array([base.rhs(0, e) - zero for e in np.eye(base.n)]).T
decay = np.sort(-np.linalg.eigvals(operator).real)
assert abs(decay[0]) < 1e-8 * decay[-1]
assert abs(decay[1] * relax - 1) < 2e-3

# Radius allowed for a chosen spread
radius10, radius1 = [np.sqrt(6 * s * D * T) for s in (0.10, 0.01)]
for radius, target in ((radius10, 0.10), (radius1, 0.01)):
    trial = Particle(radius, D, T).charge()
    assert abs(trial.spread(trial.x) / target - 1) < 2e-3

# Stress formulas against minimization of the elastic energy
slope = 2 * omega * young / (9 * (1 - poisson))
stress_centre = slope * 0.3 * P * swing
hoop_surface = -omega * young / (3 * (1 - poisson)) * lead * swing
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
stiff = np.array([[lame + 2 * shear, 2 * lame],
                  [2 * lame, 4 * (lame + shear)]])
powers = np.array([1, 3, 5])


def strain_basis(xi):
    return np.array([powers * xi**(powers - 1.0), xi**(powers - 1.0)])


def free_strain(xi):
    return omega * swing * P * (xi**2 / 2 - 0.3) / 3 * np.ones(2)


nodes, weights = np.polynomial.legendre.leggauss(12)
K, load = np.zeros((3, 3)), np.zeros(3)
for xi, w in zip((nodes + 1) / 2, weights / 2):
    B = strain_basis(xi)
    K += w * xi**2 * B.T @ stiff @ B
    load += w * xi**2 * B.T @ stiff @ free_strain(xi)
amplitude = np.linalg.solve(K, load)


def stress(xi):
    s = stiff @ (strain_basis(xi) @ amplitude - free_strain(xi))
    return s[0], s[1] / 2


scale = abs(stress_centre)
assert abs(stress(0.0)[0] - stress_centre) < 1e-6 * scale
assert abs(stress(1.0)[0]) < 1e-6 * scale
assert abs(stress(1.0)[1] - hoop_surface) < 1e-6 * scale
for xi in (0.2, 0.5, 0.8, 1.0):
    radial, hoop = stress(xi)
    predicted = -slope * swing * P * (xi**2 / 2 - 0.3)
    assert abs((radial + 2 * hoop) / 3 - predicted) < 1e-6 * scale

# Neglected effects, solved with the full diffusion equation
def falling_D(x):
    return 10.0**(0.5 - x)


coupling = omega * slope * swing / (const.R * warm)
cold_ratio = np.exp(-activation * const.e / const.k * (1/cold - 1/warm))
falling = Particle(R, D, T, falling_D).charge()
coarse = Particle(R, D, T, falling_D, n=50).charge()
assert abs(falling.spread(falling.x) - coarse.spread(coarse.x)) < 2e-3
double = Particle(R, D, T / 2).charge()
chilled = Particle(R, D * cold_ratio, T).charge()
stressed = Particle(R, D, T, lambda x: 1 + coupling * x).charge()
assert abs(double.spread(double.x) - 2 * spread) < 3e-4
assert abs(chilled.spread(chilled.x) - spread / cold_ratio) < 2e-3
assert stressed.spread(stressed.x) < spread < falling.spread(falling.x)
growth = (1 + omega * swing)**(1 / 3) - 1
flux = R * swing / (3 * T)

print(f"radius R = {R*1e6:.1f} um")
print(f"diffusivity D = {D:.1e} m2/s")
print(f"full-swing time T = {T:.0f} s")
print(f"R^2/D = {R**2/D:.0f} s")
print(f"R^2/(D T) = {R**2/(D*T):.4f}")
print(f"P = R^2/(3 D T) = {P:.4f}")
print(f"concentration swing = {swing:.0f} mol/m3")
print(f"surface flux = {flux:.3e} mol/(m2 s)")
print(f"current density = {flux*const.value('Faraday constant')*0.1:.4f}"
      " mA/cm2")
print("-- constant D, percent of swing")
print(f"surface minus centre, formula = {100*spread:.2f} %")
print(f"surface minus centre, numerical = {100*base.spread(base.x):.2f} %")
print(f"surface minus mean, formula = {100*lead:.2f} %")
print(f"mean minus centre, formula = {100*0.3*P:.2f} %")
print(f"rms deviation, formula = {100*rms:.2f} %")
print(f"rms deviation, numerical = {100*rms_num:.2f} %")
print(f"surface minus centre = {spread*swing:.0f} mol/m3")
print(f"mean filling when surface full = {100*base.mean(base.x):.2f} %")
print(f"time when surface full = {base.stop:.0f} s")
print(f"first root of tan z = z: {root:.4f}")
print(f"slowest decay time = {relax:.1f} s")
print(f"first sampled time past 95% of final spread = {time95:.0f} s")
print(f"radius for 10% spread = {radius10*1e6:.2f} um")
print(f"radius for 1% spread = {radius1*1e6:.2f} um")
print(f"D for 10% spread at given R, T = {R**2/(0.6*T):.3e} m2/s")
print(f"T for 10% spread at given R, D = {R**2/(0.6*D):.0f} s")
print("-- neglected effects (rough parameters)")
print(f"falling D: start {D*falling_D(0):.2e}, end {D*falling_D(1):.2e}"
      " m2/s")
print(f"activation energy = {activation:.1f} eV")
print(f"D(273 K)/D(298 K) = {cold_ratio:.3f}")
print(f"partial molar volume = {omega:.1e} m3/mol")
print(f"Young modulus = {young/1e9:.0f} GPa, Poisson ratio = {poisson}")
print(f"stress factor on D at full swing = {1+coupling:.2f}")
for name, case in (("falling D", falling), ("double current", double),
                   ("273 K", chilled), ("stress feedback", stressed)):
    print(f"{name}: spread = {100*case.spread(case.x):.1f} %, "
          f"mean filling at stop = {100*case.mean(case.x):.1f} %")
print(f"volume growth = {100*omega*swing:.2f} %")
print(f"radius growth = {100*growth:.2f} %")
print(f"stress at centre = {stress_centre/1e6:.0f} MPa (tension)")
print(f"hoop stress at surface = {hoop_surface/1e6:.0f} MPa")
print("tests ok")
```

Printed output:

```
radius R = 5.0 um
diffusivity D = 1.0e-14 m2/s
full-swing time T = 3600 s
R^2/D = 2500 s
R^2/(D T) = 0.6944
P = R^2/(3 D T) = 0.2315
concentration swing = 25000 mol/m3
surface flux = 1.157e-05 mol/(m2 s)
current density = 0.1117 mA/cm2
-- constant D, percent of swing
surface minus centre, formula = 11.57 %
surface minus centre, numerical = 11.57 %
surface minus mean, formula = 4.63 %
mean minus centre, formula = 6.94 %
rms deviation, formula = 3.03 %
rms deviation, numerical = 3.03 %
surface minus centre = 2894 mol/m3
mean filling when surface full = 95.37 %
time when surface full = 3433 s
first root of tan z = z: 4.4934
slowest decay time = 123.8 s
first sampled time past 95% of final spread = 385 s
radius for 10% spread = 4.65 um
radius for 1% spread = 1.47 um
D for 10% spread at given R, T = 1.157e-14 m2/s
T for 10% spread at given R, D = 4167 s
-- neglected effects (rough parameters)
falling D: start 3.16e-14, end 3.16e-15 m2/s
activation energy = 0.4 eV
D(273 K)/D(298 K) = 0.240
partial molar volume = 3.5e-06 m3/mol
Young modulus = 100 GPa, Poisson ratio = 0.3
stress factor on D at full swing = 4.92
falling D: spread = 23.8 %, mean filling at stop = 88.8 %
double current: spread = 23.1 %, mean filling at stop = 90.7 %
273 K: spread = 48.0 %, mean filling at stop = 80.8 %
stress feedback: spread = 2.4 %, mean filling at stop = 99.1 %
volume growth = 8.75 %
radius growth = 2.84 %
stress at centre = 193 MPa (tension)
hoop stress at surface = -193 MPa
tests ok
```
